# Electron density and oxygen pressure in indium oxide with indium interstitials: verification in Python

```python
"""
Result under test: for indium oxide in equilibrium with oxygen gas, with
triply ionized indium interstitials balanced only by electrons, in the ideal
limit of dilute charges that do not interact,
    n = (3 K)**(1/4) * (p/p0)**(-3/16),   K = Ns * Nc**3 * exp(-g/kT).
n  electron density            p, p0  oxygen pressure and its reference (1 atm)
Ns interstitial site density   Nc     effective density of conduction states
g  free energy to make one ion from the oxide, with the electron chemical
   potential at the band edge and oxygen at p0 (site entropy excluded)
Internal units are atomic units; pressures enter as ratios to p0.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_CM = BOHR_M * 100
BOHR_NM = BOHR_M * 1e9
PER_CM3 = BOHR_CM**3            # multiplies a density in cm^-3 to give a.u.
P0_TORR = const.atm / const.torr

# Inputs: rough typical values and chosen model values
temperature = 1200.0            # K
mass_e, mass_h = 0.2, 2.0       # free electron masses
permittivity = 9.0
gap_ev = 2.0                    # hot band gap
alpha_ev = 0.4                  # non-parabolicity, 1/eV
site_cm3 = 1e22
g_ev = 3.4
capture_ev = 0.1                # chosen; a hydrogen-like level at charge 3 is 0.30 eV deep
pressures_torr = [0.01, 1.0, 100.0]

kT_ev = const.k * temperature / const.e
kT = kT_ev / HARTREE_EV
sites = site_cm3 * PER_CM3
g_red = g_ev / kT_ev


def band_density(mass):
    return 2 * (mass * kT / (2 * np.pi))**1.5


Nc = band_density(mass_e)
Nv = band_density(mass_h)
K = sites * Nc**3 * np.exp(-g_red)


def ideal_n(ratio):
    return (3 * K)**0.25 * ratio**(-3 / 16)


def log_slope(function, ratio, h=0.05):
    up, down = function(ratio * np.exp(h)), function(ratio * np.exp(-h))
    return (np.log(up) - np.log(down)) / (2 * h)


# Reaction balance from conservation of atoms and charge
# columns: In2O3, In_i(3+), electron, O2; rows: In, O, charge
balance = sp.Matrix([[2, 1, 0, 0], [3, 0, 0, 2], [0, 3, -1, 0]]).nullspace()
assert len(balance) == 1
reaction = balance[0] / balance[0][1]
assert list(reaction) == [sp.Rational(-1, 2), 1, 3, sp.Rational(3, 4)]
# columns: vacancy (one O missing, charge 2+), electron, O2; rows: O, charge
vacancy = sp.Matrix([[-1, 0, 2], [2, -1, 0]]).nullspace()[0]
vacancy = vacancy / vacancy[0]
assert list(vacancy) == [1, 2, sp.Rational(1, 2)]

# Effective density of states against a sum over plane waves in a box
wavelength = np.sqrt(2 * np.pi / (mass_e * kT))
box = 8 * wavelength
k_values = 2 * np.pi * np.arange(-200, 201) / box
box_sum = 2 * np.sum(np.exp(-k_values**2 / (2 * mass_e * kT)))**3 / box**3
assert abs(box_sum / Nc - 1) < 1e-10


# Closed vessel: count ions on sites, electrons in the band, gas molecules.
# The number of ions moves in fours so that whole O2 molecules are released.
volume = 6e-13 / PER_CM3 * 1.0  # 6e-13 cm^3 expressed in cubic bohr
site_count = sites * volume
gas_start = 1e9


def counted_n(ratio):
    ions = np.arange(4, 200001, 4, dtype=float)
    gas = gas_start + 0.75 * ions
    log_weight = (gammaln(site_count + 1) - gammaln(ions + 1)
                  - gammaln(site_count - ions + 1) - ions * g_red
                  + 3 * ions * np.log(Nc * volume) - gammaln(3 * ions + 1)
                  + gas * np.log(gas_start / ratio) - gammaln(gas + 1))
    weight = np.exp(log_weight - log_weight.max())
    return 3 * np.sum(weight * ions) / np.sum(weight) / volume


ratios = [p / P0_TORR for p in pressures_torr]
counted = [counted_n(r) for r in ratios]
for r, value in zip(ratios, counted):
    # finite numbers of particles leave relative errors of order 1e-5
    assert abs(value / ideal_n(r) - 1) < 3e-4
counted_slope = np.log(counted[2] / counted[0]) / np.log(ratios[2] / ratios[0])
assert abs(counted_slope + 3 / 16) < 1e-4

ref = ratios[1]
n_ref = ideal_n(ref)
ion_ref = n_ref / 3
mu_ev = kT_ev * np.log(n_ref / Nc)
double_factor = 2**(16 / 3)
assert abs(counted_n(ref / double_factor) / counted[1] - 2) < 1e-3


# Other donors: shares of positive charge at 1 Torr
def mixed_slope(share3, share2, share0):
    def relative_n(x):
        lx = np.log(x)

        def neutrality(y):
            return (np.exp(y) - share3 * np.exp(-3 * y - 0.75 * lx)
                    - share2 * np.exp(-2 * y - 0.5 * lx) - share0)
        return np.exp(brentq(neutrality, -3, 3, xtol=1e-13))
    numeric = log_slope(relative_n, 1.0, 0.01)
    mean_z = 3 * share3 + 2 * share2
    assert abs(numeric + mean_z / (4 * (1 + mean_z))) < 1e-5
    return numeric


slope_vac_only = mixed_slope(0.0, 1.0, 0.0)
slope_vac_tenth = mixed_slope(0.9, 0.1, 0.0)
slope_donor_tenth = mixed_slope(0.9, 0.0, 0.1)


# Fermi statistics
def fermi_density(eta, prefactor):
    value = quad(lambda t: 2 * t * t / (1 + np.exp(t * t - eta)), 0, 12,
                 epsabs=0, epsrel=1e-11, limit=200)[0]
    return prefactor * 2 / np.sqrt(np.pi) * value


def fermi_eta(ratio):
    def neutrality(eta):
        log_ions = np.log(sites) - g_red - 3 * eta - 0.75 * np.log(ratio)
        return np.log(3) + log_ions - np.log(fermi_density(eta, Nc))
    return brentq(neutrality, -15, 2, xtol=1e-13)


def fermi_n(ratio):
    return fermi_density(fermi_eta(ratio), Nc)


n_fermi = fermi_n(ref)
slope_fermi = log_slope(fermi_n, ref)
r_deg = n_fermi / (np.sqrt(8) * Nc)
assert abs(slope_fermi + 0.75 / (4 + 3 * r_deg)) < 3e-6

# Holes: full Fermi integral against the product law
hole_n = fermi_density(-gap_ev / kT_ev - fermi_eta(ref), Nv)
hole_law = Nc * Nv * np.exp(-gap_ev / kT_ev) / n_fermi
assert abs(hole_n / hole_law - 1) < 5e-3


# Screening: energy lowering found by charging all particles together
def kappa_of(n_ion, n_el):
    return np.sqrt(4 * np.pi * (9 * n_ion + n_el) / (permittivity * kT))


def cloud_density(r, z, kappa):
    return -z * kappa**2 * np.exp(-kappa * r) / (4 * np.pi * r)


def cloud_potential(z, kappa):
    return quad(lambda r: 4 * np.pi * r * cloud_density(r, z, kappa)
                / permittivity, 0, 40 / kappa, epsabs=0, epsrel=1e-10)[0]


def excess_energy(n_ion, n_el):
    kap = kappa_of(n_ion, n_el)

    def work(s):
        return (3 * n_ion * cloud_potential(3 * s, s * kap)
                - n_el * cloud_potential(-s, s * kap))
    return quad(work, 0, 1, epsabs=0, epsrel=1e-9)[0]


kappa_ref = kappa_of(ion_ref, n_ref)
cloud_charge = quad(lambda r: 4 * np.pi * r * r
                    * cloud_density(r, 3, kappa_ref), 0, 40 / kappa_ref)[0]
assert abs(cloud_charge + 3) < 1e-6
step = 1e-3
ion_shift = (excess_energy(ion_ref * (1 + step), n_ref)
             - excess_energy(ion_ref * (1 - step), n_ref)) / (2 * step * ion_ref)
el_shift = (excess_energy(ion_ref, n_ref * (1 + step))
            - excess_energy(ion_ref, n_ref * (1 - step))) / (2 * step * n_ref)
assert abs(ion_shift / (-9 * kappa_ref / (2 * permittivity)) - 1) < 1e-5
assert abs(el_shift / (-kappa_ref / (2 * permittivity)) - 1) < 1e-5


def screening_D(n):
    return 6 * kappa_of(n / 3, n) / (permittivity * kT)


assert abs(-(ion_shift + 3 * el_shift) / kT / screening_D(n_ref) - 1) < 1e-5


def screened_n(ratio):
    start = np.log(ideal_n(ratio))
    root = brentq(lambda y: 4 * (y - start) - screening_D(np.exp(y)),
                  start, start + 1, xtol=1e-13)
    return np.exp(root)


n_screen = screened_n(ref)
D_screen = screening_D(n_screen)
slope_screen = log_slope(screened_n, ref)
assert abs(slope_screen + 0.75 / (4 - D_screen / 2)) < 1e-4

# Capture of one electron: count bound and free electrons for fixed ions
ion_number = round(ion_ref * volume)
bound = np.arange(0, ion_number + 1, dtype=float)
free = 3 * ion_number - bound
log_w = (gammaln(ion_number + 1) - gammaln(bound + 1)
         - gammaln(ion_number - bound + 1)
         + bound * (np.log(2) + capture_ev / kT_ev)
         + free * np.log(Nc * volume) - gammaln(free + 1))
w = np.exp(log_w - log_w.max())
mean_bound = np.sum(w * bound) / np.sum(w)
capture_ratio = mean_bound / (ion_number - mean_bound)
n_free = (3 * ion_number - mean_bound) / volume
capture_law = 2 * n_free / Nc * np.exp(capture_ev / kT_ev)
assert abs(capture_ratio / capture_law - 1) < 1e-3

# Non-parabolic band E(1 + alpha E) = k^2/(2m)
a = alpha_ev * kT_ev
band_ratio = quad(lambda x: np.sqrt(x * (1 + a * x)) * (1 + 2 * a * x)
                  * np.exp(-x), 0, 80, limit=200)[0] * 2 / np.sqrt(np.pi)
assert abs(band_ratio - (1 + 15 * a / 4)) < 0.01

print(f"temperature: {temperature:.0f} K")
print(f"kT: {kT_ev:.5f} eV")
print(f"electron mass: {mass_e:.1f}, hole mass: {mass_h:.1f} (free masses)")
print(f"relative permittivity: {permittivity:.1f}")
print(f"interstitial site density Ns: {site_cm3:.2e} cm^-3")
print(f"ion formation free energy g: {g_ev:.2f} eV")
print(f"reference pressure p0: {P0_TORR:.1f} Torr")
print(f"band density Nc: {Nc / PER_CM3:.4e} cm^-3")
print(f"constant K: {K / PER_CM3**4:.4e} cm^-12")
print(f"reaction coefficients In2O3, ion, e, O2: {list(reaction)}")
for p, r, value in zip(pressures_torr, ratios, counted):
    print(f"p = {p:g} Torr: n formula {ideal_n(r) / PER_CM3:.4e} cm^-3")
    print(f"  n counted {value / PER_CM3:.4e} cm^-3")
    print(f"  ion density {ideal_n(r) / 3 / PER_CM3:.4e} cm^-3")
print(f"exponent from counting: {counted_slope:.5f}")
print(f"exponent -3/16: {-3 / 16:.5f}")
print(f"ideal n gain per tenfold pressure drop: {10**(3 / 16):.4f}")
print(f"pressure drop factor that doubles ideal n: {double_factor:.2f}")
print("Effects below are at 1 Torr")
print(f"electron chemical potential: {mu_ev:.4f} eV")
print(f"filled fraction of sites: {ion_ref / sites:.2e}")
print(f"exponent, vacancies only: {slope_vac_only:.5f}")
print(f"exponent, vacancies give 10% of charge: {slope_vac_tenth:.5f}")
print(f"exponent, fixed donors give 10%: {slope_donor_tenth:.5f}")
print(f"degeneracy parameter r: {r_deg:.5f}")
print(f"degeneracy change of n: {100 * (n_fermi / n_ref - 1):.3f} %")
print(f"exponent with degeneracy: {slope_fermi:.5f}")
print(f"hot band gap: {gap_ev:.1f} eV")
print(f"hole to electron ratio: {hole_n / n_fermi:.2e}")
print(f"screening length, ideal n: {BOHR_NM / kappa_ref:.2f} nm")
print(f"electron thermal wavelength: {wavelength * BOHR_NM:.2f} nm")
print(f"screening shift of ion, ideal n: {ion_shift * HARTREE_EV:.4f} eV")
print(f"screening shift of electron, ideal n: {el_shift * HARTREE_EV:.4f} eV")
print(f"screening D, self-consistent: {D_screen:.4f}")
print(f"screening change of n: {100 * (n_screen / n_ref - 1):.1f} %")
print(f"exponent with screening estimate: {slope_screen:.4f}")
print(f"capture depth: {capture_ev:.2f} eV")
print(f"ratio of 2+ to 3+ ions: {capture_ratio:.4f}")
print(f"non-parabolicity: {alpha_ev:.1f} per eV")
print(f"non-parabolic Nc factor: {band_ratio:.4f}")
print(f"non-parabolic n factor: {band_ratio**0.75:.4f}")
print("finished without a failed check")
```

Output:

```
temperature: 1200 K
kT: 0.10341 eV
electron mass: 0.2, hole mass: 2.0 (free masses)
relative permittivity: 9.0
interstitial site density Ns: 1.00e+22 cm^-3
ion formation free energy g: 3.40 eV
reference pressure p0: 760.0 Torr
band density Nc: 1.7956e+19 cm^-3
constant K: 3.0426e+65 cm^-12
reaction coefficients In2O3, ion, e, O2: [-1/2, 1, 3, 3/4]
p = 0.01 Torr: n formula 2.5424e+17 cm^-3
  n counted 2.5424e+17 cm^-3
  ion density 8.4747e+16 cm^-3
p = 1 Torr: n formula 1.0721e+17 cm^-3
  n counted 1.0721e+17 cm^-3
  ion density 3.5737e+16 cm^-3
p = 100 Torr: n formula 4.5211e+16 cm^-3
  n counted 4.5210e+16 cm^-3
  ion density 1.5070e+16 cm^-3
exponent from counting: -0.18750
exponent -3/16: -0.18750
ideal n gain per tenfold pressure drop: 1.5399
pressure drop factor that doubles ideal n: 40.32
Effects below are at 1 Torr
electron chemical potential: -0.5295 eV
filled fraction of sites: 3.57e-06
exponent, vacancies only: -0.16667
exponent, vacancies give 10% of charge: -0.18590
exponent, fixed donors give 10%: -0.18243
degeneracy parameter r: 0.00211
degeneracy change of n: -0.158 %
exponent with degeneracy: -0.18720
hot band gap: 2.0 eV
hole to electron ratio: 3.54e-03
screening length, ideal n: 10.95 nm
electron thermal wavelength: 4.81 nm
screening shift of ion, ideal n: -0.0657 eV
screening shift of electron, ideal n: -0.0073 eV
screening D, self-consistent: 0.9552
screening change of n: 27.0 %
exponent with screening estimate: -0.2129
capture depth: 0.10 eV
ratio of 2+ to 3+ ions: 0.0311
non-parabolicity: 0.4 per eV
non-parabolic Nc factor: 1.1606
non-parabolic n factor: 1.1182
finished without a failed check
```
